# Tunnelling between three- and four-electron states of a Hubbard square

## Problem

Four equal sites 1, 2, 3, 4 form a square, with one orbital per site:

\[
H=-t\sum_{\langle ij\rangle,\sigma}\left(d^\dagger_{i\sigma}d_{j\sigma}+\text{h.c.}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .
\]

The first sum runs over the four sides. There is no magnetic field.

1. For three electrons, find the value of \(U/t\) at which the ground-state spin changes, and the spin on each side of it.
2. Find the ground-state spin for four electrons.
3. Above the threshold, find the golden-rule rate between the two ground levels when single electrons tunnel to and from leads.
4. Leads touch sites 1 and 3. Find the low-bias sequential conductance, and evaluate it for \(t=0.10\) meV, \(U=3.0\) meV.

## Solution

### Orbitals that separate the problem

Group the sites into diagonal pairs, A = (1,3) and B = (2,4), and define

\[
a=\tfrac{d_1+d_3}{\sqrt2},\quad p=\tfrac{d_1-d_3}{\sqrt2},\quad b=\tfrac{d_2+d_4}{\sqrt2},\quad q=\tfrac{d_2-d_4}{\sqrt2}.
\]

The hopping is \(-t\sum_\sigma(d_1^\dagger+d_3^\dagger)(d_2+d_4)+\text{h.c.}=-2t\sum_\sigma(a^\dagger b+b^\dagger a)\). Swapping sites 1 and 3 leaves \(H\) unchanged and reverses the sign of \(p\), so the parity of \(n_p\) is conserved. The same holds for \(n_q\).

The repulsion acts within each pair. Write \(a^2\) for \(a^\dagger_\uparrow a^\dagger_\downarrow\), and so on. Expanding in sites gives:

- \(D_A=(a^2+p^2)/\sqrt2\) has both electrons on one site: energy \(U\).
- \(C_A=(a^2-p^2)/\sqrt2\) has one electron on each site: energy 0.
- The singlet \((ap)_s\) is a difference of doubly occupied sites: energy \(U\). The triplet \((ap)_t\) has energy 0.
- Three electrons on a pair have energy \(U\); one electron has energy 0.

Pair B behaves in the same way with \(b,q\).

### Three electrons, spin 3/2

Three parallel spins never share a site. They fill the levels \(-2t,0,0,2t\), so the lowest quartet energy is \(-2t\).

### Three electrons, spin 1/2, equal parities

If \(n_p,n_q\) are both odd, the third electron is in \(a\) or \(b\), with hopping energy \(\pm2t\). If both are even, either one electron or three occupy \(a,b\), and the hopping energy is again \(\pm2t\). Since the repulsion is non-negative, \(E\ge-2t\).

Equality needs a hopping eigenstate without double occupancy.

- Both odd: the third electron is in \((a+b)/\sqrt2\). Its \(a\) part requires a triplet with \(p\), its \(b\) part a triplet with \(q\). The spin function is then fully symmetric, which means \(S=3/2\), not 1/2.
- Both even: the state must be a combination of \(C_Ab\) and \(C_Ba\). Its part \(p^2b\) hops to \(p^2a\), and \(q^2a\) to \(q^2b\), neither of which it contains. It is not a hopping eigenstate.

These doublets therefore lie strictly above \(-2t\).

### Three electrons, spin 1/2, unequal parities

Take \(n_p\) odd, so \(n_p=1\), and \(n_q\) even; the mirror case has the same energies. The five doublets are

\[
X=p\,a^2\ (U),\quad pD_B\ (U),\quad pC_B\ (0),\quad Y_S=(ap)_sb\ (U),\quad Y_T=(ap)_tb\ (0),
\]

with the repulsion energy in brackets. Hopping takes both \(a^2\) and \(b^2\) to the singlet \((ab)_s\), with amplitude \(-2t\sqrt2\), because either electron may move.

In \(p(ab)_s\) the spins of \(a\) and \(p\) are uncorrelated, so the probability that they form a singlet is \(\tfrac14-\langle\mathbf s_a\cdot\mathbf s_p\rangle=\tfrac14\). With suitable phases,

\[
|n\rangle=p(ab)_s=\tfrac12Y_S+\tfrac{\sqrt3}{2}Y_T .
\]

Its partner is \(|m\rangle=(X+p\,b^2)/\sqrt2\), where \(b^2=(D_B+C_B)/\sqrt2\). It has weight \(\tfrac12+\tfrac14=\tfrac34\) at energy \(U\) and \(\tfrac14\) at energy 0. The hopping is \(-4t(|m\rangle\langle n|+|n\rangle\langle m|)\), and one combination of \(X\) and \(pD_B\) decouples at energy \(U\).

Projecting \((E-H)\psi=0\) on \(m\) and \(n\) gives \(1=16t^2g_mg_n\), where

\[
g_m=\frac{3/4}{E-U}+\frac{1/4}{E},\qquad g_n=\frac{1/4}{E-U}+\frac{3/4}{E}.
\]

Set \(u=U/2\) and \(x=E-u\). Then \(g_m=(x+u/2)/(x^2-u^2)\) and \(g_n=(x-u/2)/(x^2-u^2)\), so

\[
(x^2-u^2)^2=16t^2\left(x^2-\tfrac{u^2}{4}\right),
\]
\[
x^4-(2u^2+16t^2)x^2+u^4+4t^2u^2=0 .
\]

Solving for \(x^2\) and taking the lowest \(x\) gives

\[
E_D=u-\sqrt{u^2+8t^2+2t\sqrt{16t^2+3u^2}} .
\]

### The threshold

The quartet is lowest when \(E_D>-2t\), that is, when the outer root is less than \(u+2t\). Squaring, cancelling \(u^2\) and dividing by \(2t\) gives

\[
\sqrt{16t^2+3u^2}<2u-2t .
\]

This requires \(u>t\) and, after squaring again, \(u^2-8tu-12t^2>0\). Hence \(u>(4+2\sqrt7)t\), or

\[
\boxed{\frac Ut>8+4\sqrt7\approx18.583 .}
\]

The spin is 3/2 above this value and 1/2 below it. Diagonalising the full matrix gives the same crossing, 18.583005.

For large \(U\), \(E_D\simeq-\sqrt3\,t-5t^2/U\). The moving hole gains \((2-\sqrt3)t\) from parallel spins, while virtual double occupancy favours the doublet. Balancing these two terms alone gives \(U/t\approx18.7\).

### Four electrons

**Singlet, both parities odd.** Here \(n_p=n_q=1\). The state \((a^2+b^2)(pq)_s/\sqrt2\) has energy \(U\) and couples with amplitude \(-4t\) to \((ab)_s(pq)_s\). The latter has weight \(\tfrac14\) on \((ap)_s(bq)_s\), energy \(2U\), and \(\tfrac34\) on two pair triplets, energy 0. Eliminating these two states gives

\[
E-U=\frac{4t^2}{E-2U}+\frac{12t^2}{E}.
\]

Let \(F_s(E)\) be the left side minus the right side. For \(E<0\) it rises from \(-\infty\) to \(+\infty\), so there is one negative root, \(E_S\). With \(z=E-U\) and \(P=U^2+16t^2\), the equation is \(z^3-Pz+8t^2U=0\), and the identity \(4\cos^3\theta-3\cos\theta=\cos3\theta\) gives

\[
E_S=U-2\sqrt{\tfrac P3}\cos\theta,\qquad \cos3\theta=4t^2U\left(\tfrac3P\right)^{3/2},\quad 0<3\theta<\tfrac{\pi}{2}.
\]

**Triplets, both parities odd.** The state \((ab)_s(pq)_t\) again has \((ap)\) singlet with probability \(\tfrac14\), and likewise \((bq)\). Both cannot be singlets when \(S=1\), so the weight is \(\tfrac12\) at energy \(U\) and \(\tfrac12\) at 0:

\[
E-U=\frac{8t^2}{E-U}+\frac{8t^2}{E}.
\]

Define \(F_t\) in the same way. With \(v=E-U<-U\),

\[
F_s-F_t=-4t^2\left[\frac1{v-U}+\frac1{v+U}-\frac2v\right]=-\frac{8t^2U^2}{v(v^2-U^2)}>0 .
\]

Both functions increase, so \(F_s\) reaches zero first and the singlet is lower. The decoupled triplets lie at \(U\).

**Triplets, unequal parities.** With \(n_p=1\), the state \((pa)_tC_B\), energy 0, couples with strength \(2t\) to one combination of \(p\,a^2b\) and \(p\,b\,q^2\), energy \(U\). Thus \(E(E-U)=4t^2\), with lower root \((U-\sqrt{U^2+16t^2})/2\). The state \((pa)_tD_B\) couples to the orthogonal combination and gives \(U\pm2t\), which is higher. At negative \(E\), \(F_s\) exceeds \(E-U-4t^2/E\), so the singlet is again lower.

**The rest.** With both parities even, a triplet must contain \((ab)_t\), on which hopping gives zero, so \(E\ge0\). The quintet fills all four levels and has \(E=0\).

The four-electron ground state therefore has \(S=0\) for every \(U>0\). That no other singlet lies below \(E_S\) was tested by diagonalisation at \(U/t=2,6,12,18,19,30,100\); the spin does not depend on it.

### The rate between the ground levels

The operator \(d^\dagger_{j\sigma}\) adds spin 1/2. Acting on \(S=3/2\), it produces only \(S=1\) and \(S=2\). Hence

\[
\boxed{\langle4,S{=}0|\,d^\dagger_{j\sigma}\,|3,S{=}3/2,M\rangle=0}
\]

for every site \(j\), spin \(\sigma\) and projection \(M\). The reverse amplitude is the complex conjugate. Both golden-rule rates vanish, whatever the polarisation of the leads. This forbids the ground-to-ground step, but not sequential tunnelling through excited levels.

### Low-bias conductance

Let \(\Gamma\) be the tunnel rate per spin between a corner site and its lead, and \(A_{fi}=\sum_\sigma|\langle f|d^\dagger_{1\sigma}|i\rangle|^2\). Take unpolarised leads and \(\hbar\Gamma\) small compared with \(k_BT\) and with the splittings of levels that a contact could superpose, so that populations suffice.

Leads on sites 1 and 3 exchange electrons with \(a\) and \(p\) only, so they conserve the parity of \(n_q\) and leave two unconnected sets of levels. I assume a weak reservoir on site 2, at the mean chemical potential \(\mu\), which connects them and makes the zero-bias populations thermal.

Put the leads at \(\mu\pm eV/2\), and let \(\Delta=E_f-E_i-\mu\). Reflection gives sites 1 and 3 equal strengths. The populations then depend on \(f(\Delta-eV/2)+f(\Delta+eV/2)\), which is even in \(V\), so they do not change at first order. The left current is

\[
I=e\Gamma\sum_{fi}A_{fi}\left[P_if_L-P_f(1-f_L)\right]\simeq\frac{e^2V\Gamma}{2}\sum_{fi}A_{fi}(P_i+P_f)\left(-f'(\Delta)\right).
\]

Detailed balance, \(P_f(1-f)=P_if\), gives \(P_i+P_f=P_i/(1-f)\). With \(-f'=f(1-f)/k_BT\),

\[
\boxed{G=\frac{e^2\Gamma}{2k_BT}\sum_{fi}A_{fi}P_if(\Delta_{fi}) .}
\]

Solving the rate equation at \(eV=0.02\,k_BT\) reproduced this within 0.1% for reservoir rates of \(0.01\Gamma\) and \(\Gamma\).

When the two ground levels are degenerate, \(P_if\) at low temperature is governed by the higher excitation energy of the two levels involved. The activation energy is therefore the smaller of the three-electron doublet gap and the four-electron triplet gap.

### Numbers

For \(U/t=30\) the formulas give, in meV, \(-0.2000\) (quartet), \(-0.1899\) (doublet), \(-0.0396\) (singlet) and \(-0.0267\) (triplet). The gaps are 10.1 µeV (117 mK) and 12.9 µeV (150 mK). A fit to the sequential formula at 4–5 mK gives an activation energy of 10.1 µeV, the smaller gap. This checks the formula only: below about 10 mK the sequential part is smaller than the cotunnelling estimated below, so the total conductance would not follow this activation law.

Take \(\hbar\Gamma=0.020\) µeV and 20 mK, where \(k_BT=1.723\) µeV. The prefactor is

\[
\frac{e^2}{\hbar}\,\frac{0.020}{2\times1.723}\approx1.41\ \text{µS}.
\]

As an allowed case, take \(U=1.0\) meV with \(t\), \(\Gamma\) and \(T\) fixed and the gate reset to degeneracy. Four doublet states and one singlet share the population, and \(f=\tfrac12\). With summed strength 0.374, \(G\approx1.41\ \text{µS}\times0.374/10\approx53\) nS, as in the full sum.

For \(U=3.0\) meV, the doublet–singlet and quartet–triplet transitions give

\[
G\approx\frac{1.41\ \text{µS}}{5}\left(0.297\,e^{-10.11/1.723}+0.323\,e^{-12.90/1.723}\right)\approx0.29\ \text{nS}.
\]

The full sum is 0.37 nS; nearly all the remainder comes from the transition between the excited doublet and the excited triplet. Comparing the three-to-four-electron peaks over gate voltage, the allowed square conducts 143 times better at 20 mK. The blocking fades on heating: at 70 mK, where \(k_BT=6.0\) µeV is comparable with the gaps, the blocked square reaches 9.6 nS at degeneracy.

The output also lists 70 mK values for the allowed square, but these keep only three and four electrons and are not reliable. With two electrons, \((ab)_s\) at energy 0 couples with amplitude \(-4t\) to \((a^2+b^2)/\sqrt2\), which has half its weight at energy \(U\) and half at 0. Hence \(E=8t^2/(E-U)+8t^2/E\), whose lowest root for \(U=1.0\) meV is \(-0.315\) meV. The resonance between two and three electrons then lies only about 18 µeV, or \(3k_BT\) at 70 mK, from the one studied here, and the two peaks overlap. Keeping two to five electrons gives 17.9 nS at degeneracy, less than twice the blocked value.

### Comparison with a real dot array

The parameters are round values in the rough regime of gate-defined GaAs dots, with \(t\) a rather large tunnel coupling. An electron temperature of 20 mK is low for such devices, and the strong contrast found above needs it. The order of the three-electron levels is sensitive to departures from the model, because their gap is small:

- Diagonal hopping of the same sign as \(t\) and one tenth its size changes the gap to \(-2.1\) µeV, so the doublet becomes the ground state. The opposite sign raises the gap to 21.6 µeV.
- Raising one site by 131 µeV reverses the order. So does the flux of a 10.5 mT perpendicular field through a square of side 150 nm, with Zeeman energy left out.
- Rough intersite repulsions of 0.5 meV (sides) and 0.35 meV (diagonals) change the gaps to 6.5 and 15.3 µeV. Twice these repulsions leave a three-electron gap of only 0.7 µeV, and at 2.5 times the doublet is the ground state.
- Upper orbitals can decide the order. Give each site one, 1.0 meV higher, with intrasite exchange \(-J\left(2\,\mathbf s\cdot\mathbf s'+\tfrac12 nn'\right)\), \(J=0.3\) meV, repulsion \(U\) within and between the two orbitals, and hopping of size \(t\) into it from the neighbouring lower orbitals. The three-electron gap becomes 2.6 µeV if the hoppings from the two neighbours have the same sign, and 17.7 µeV if they have opposite signs. At twice this hopping the values are \(-21.7\) µeV, a doublet ground state, and 37.6 µeV. Exchange plays a minor part: without it the first two values are 2.1 and 16.7 µeV. The bond shift of 0.75 µeV in the output describes exchange on an isolated bond only and does not measure this effect.

Leakage past the blockade is small for these inputs. The bare cotunnelling scale \((e^2/h)(\hbar\Gamma/\text{gap})^2\) is 0.15 nS, but it leaves out the transition amplitudes. Summing the second-order amplitudes over the intermediate states, with the ground levels degenerate at 20 mK, gives only about 0.003 nS, under 1% of the sequential value. Randomly directed nuclear fields of magnitude 5 mT on each site add about 0.003 nS at 20 mK, or about 0.009 nS for 5 mT rms per axis. This leak grows as \(1/T\): at 10 mK the first value becomes 0.006 nS, more than either the cotunnelling (0.002 nS) or the sequential part (0.0015 nS). Spin–orbit hopping \(-t\,e^{-i\theta\,\mathbf n\cdot\boldsymbol\sigma}\) with \(\theta=0.05\) and \(\mathbf n\) in the plane, perpendicular to the hop (Rashba form), which turns the spin by \(2\theta=0.10\) rad per side, gives a negligible ground-to-ground strength, about \(10^{-13}\), in the symmetric square. Random site energies within ±20 µeV and hoppings within ±5% raise it to about \(10^{-8}\), which is still negligible.

The remaining values are in the numerical output.

## Numbers as computed

```
threshold U/t from diagonalisation: 18.583005
threshold U/t, 8+4 sqrt(7): 18.583005
t = 0.10 meV, U = 3.00 meV, U/t = 30.0
comparison square: U = 1.00 meV, U/t = 10.0
hbar*Gamma = 0.020 ueV, spacing = 150 nm
kT at 20 mK: 1.723 ueV
kT at 70 mK: 6.032 ueV
N=3 quartet energy: -0.200000 meV
N=3 lowest doublet energy: -0.189893 meV
N=4 singlet energy: -0.039566 meV
N=4 lowest triplet energy: -0.026665 meV
N=3 doublet gap: 10.107 ueV = 117.3 mK
N=4 triplet gap: 12.901 ueV = 149.7 mK
comparison N=3 doublet energy: -0.221656 meV
<S^2> of N=3, N=4 ground states: 3.7500, 0.0000
ground-ground amplitude below 1e-9: True
summed strength quartet-triplet, one corner: 0.3232
summed strength doublet-singlet, one corner: 0.2972
comparison ground-ground strength: 0.3741
unconnected level sets, two leads / with side reservoir: 2 / 1
activation energy fitted at 4-5 mK: 10.114 ueV
G at degeneracy, 20 mK, blocked: 0.3677 nS
G at degeneracy, 20 mK, comparison: 52.8320 nS
peak G over gate, 20 mK, blocked: 0.4094 nS
peak G over gate, 20 mK, comparison: 58.7021 nS
peak ratio comparison/blocked, 20 mK: 143.38
G at degeneracy, 70 mK, blocked: 9.6407 nS
G at degeneracy, 70 mK, comparison: 15.3402 nS
peak G over gate, 70 mK, blocked: 12.3039 nS
peak G over gate, 70 mK, comparison: 17.3765 nS
peak ratio comparison/blocked, 70 mK: 1.41
rough intersite repulsion, side/diagonal: 0.5, 0.35 meV
  N=3 and N=4 gaps with it: 6.517, 15.276 ueV
N=3 gap, diagonal hopping +0.1t, -0.1t: -2.058, 21.607 ueV
raising one site flips N=3 spin at: 131.21 ueV
flux alone flips N=3 spin at field: 10.53 mT
rough nuclear field 5 mT, g = 0.44: Zeeman 0.1273 ueV
  mean ground-ground strength: 2.33e-05, G leak 3.29e-03 nS
rough spin-orbit length 3 um: angle 0.050 rad
  ground-ground strength: 1.46e-13, G leak 2.06e-11 nS
cotunnelling scale (e^2/h)(hbar Gamma/gap)^2: 1.52e-01 nS
rough orbital spacing 1.0 meV, exchange 0.3 meV: bond shift 0.750 ueV
distance to 2-3 charge resonance: 65.19 ueV
distance to 4-5 charge resonance: 2.6791 meV
```
